# Flat-Band Difference of Identical Gate Stacks on n- and p-Type Silicon: verification in Python

```python
"""Result under test: for identical MOS gate stacks on equally doped n- and
p-type silicon, V_FB,n - V_FB,p = 2 phi_F, phi_F = (kT/q) asinh(N / 2 n_i),
whatever the gate metal, the fixed charge and the interface dipole.
V_FB: gate voltage at which the silicon bands are flat; N: doping; n_i:
intrinsic density.  The independent road is a nonlinear Poisson solution of
the whole stack, searched for the gate voltage of zero silicon charge.
Potential u is minus the local vacuum level (in volts), with the silicon Fermi
level as zero.  Internal units are SI; work functions and gaps are in volts.
"""
import numpy as np
from scipy.constants import e as q, k, h, hbar, m_e, epsilon_0, pi
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Rough typical material parameters
CHI, GAP300, GAP_SLOPE = 4.05, 1.12, -2.7e-4
MASS_N, MASS_P = 1.08, 0.81              # density-of-states masses / m_e
K_SI, K_OX, K_HK = 11.7, 3.9, 20.0
T_HK, T_OX = 3e-9, 1e-9                  # HfO2 (gate side), SiO2
EPS_SI, EPS_OX, EPS_HK = (c * epsilon_0 for c in (K_SI, K_OX, K_HK))
C_OX = 1 / (T_HK / EPS_HK + T_OX / EPS_OX)


def silicon(temp):
    """Thermal voltage, band densities, gap and intrinsic density."""
    vt = k * temp / q
    nc, nv = (2 * (2 * pi * m * m_e * k * temp / h**2)**1.5
              for m in (MASS_N, MASS_P))
    gap = GAP300 + GAP_SLOPE * (temp - 300)
    return vt, nc, nv, gap, np.sqrt(nc * nv) * np.exp(-gap / (2 * vt))


# Mesh: 30 cells HfO2, 10 cells SiO2, graded silicon 1 micrometre deep
I_MID, I_SI = 30, 40
depth = np.concatenate(([0], np.geomspace(2e-10, 1e-6, 150)))
x = np.concatenate((np.linspace(0, T_HK, 31),
                    T_HK + np.linspace(0, T_OX, 11)[1:],
                    T_HK + T_OX + depth[1:]))
dx = np.diff(x)
eps_cell = np.full(len(dx), EPS_SI)
eps_cell[:I_MID] = EPS_HK
eps_cell[I_MID:I_SI] = EPS_OX
cell_cap = eps_cell / dx
ddep = np.diff(depth)
si_width = np.zeros(len(depth))
si_width[:-1] += ddep / 2
si_width[1:] += ddep / 2


def stack_charge(q_s, q_mid, rho_hk, dipole):
    """Charge per area on each node; the dipole is two opposite sheets."""
    sheet = np.zeros(len(x))
    w = T_HK / I_MID
    sheet[:I_MID + 1] = rho_hk * w
    sheet[0] = sheet[I_MID] = rho_hk * w / 2
    sheet[I_MID] += q_mid
    sheet[I_SI] += q_s
    sigma = dipole * EPS_OX / dx[I_MID]
    sheet[I_MID] += sigma
    sheet[I_MID + 1] -= sigma
    return sheet


def si_density(u, doping, si):
    """Silicon charge density and its derivative; doping > 0 for donors."""
    vt, nc, nv, gap, _ = si
    n = nc * np.exp((u + CHI) / vt)
    p = nv * np.exp(-(u + CHI + gap) / vt)
    return q * (p - n + doping), -q * (p + n) / vt


def poisson(v_gate, metal, sheet, doping, si, d_it=0.0):
    """Damped Newton solution; returns potential and silicon charge/area."""
    vt, gap = si[0], si[3]
    bulk = brentq(lambda v: si_density(v, doping, si)[0],
                  -CHI - gap, -CHI, xtol=1e-14)
    u = np.full(len(x), bulk)
    u[0] = v_gate - metal
    for _ in range(500):
        flux = cell_cap * (u[:-1] - u[1:])
        rho, drho = si_density(u[I_SI:], doping, si)
        charge, slope = sheet.copy(), np.zeros(len(x))
        charge[I_SI:] += rho * si_width
        slope[I_SI:] += drho * si_width
        a, b = (u[I_SI] + CHI + gap) / vt, (u[I_SI] + CHI) / vt
        filled = vt * (np.logaddexp(0, a) - np.logaddexp(0, b))
        charge[I_SI] -= q * d_it * (filled - gap / 2)
        slope[I_SI] -= q * d_it * (expit(a) - expit(b))
        residual = flux - np.append(flux[1:], 0) + charge[1:]
        band = np.zeros((3, len(x) - 1))
        band[0, 1:] = band[2, :-1] = cell_cap[1:]
        band[1] = -cell_cap - np.append(cell_cap[1:], 0) + slope[1:]
        step = solve_banded((1, 1), band, -residual)
        size = np.max(np.abs(step))
        u[1:] += step * min(1.0, 0.2 / max(size, 1e-30))
        if size < 1e-9:
            rho = si_density(u[I_SI:], doping, si)[0]
            return u, np.sum(rho * si_width)
    raise AssertionError("Poisson solution did not converge")


def flat_band(metal, sheet, doping, si, d_it=0.0):
    return brentq(lambda v: poisson(v, metal, sheet, doping, si, d_it)[1],
                  -3, 3, xtol=1e-10)


def fermi_potential(doping, si):
    return si[0] * np.arcsinh(doping / (2 * si[4]))


def stack_shift(q_s, q_mid, rho_hk, dipole):
    """Derived charge and dipole terms of the flat-band voltage."""
    return (dipole, -q_s / C_OX, -q_mid * T_HK / EPS_HK,
            -rho_hk * T_HK**2 / (2 * EPS_HK))


# Main test: metals, charges, dipoles and dopings are varied
si300 = silicon(300)
vt, nc, nv, gap, ni = si300
phi_i = CHI + vt * np.log(nc / ni)
charge_sets = [(q * 5e16, -q * 2e16, q * 1e25, 0.3),
               (-q * 3e16, q * 4e16, -q * 5e24, -0.2)]
worst_abs = worst_diff = 0.0
cases = 0
for dop in (1e22, 1e23, 1e24):
    pf = fermi_potential(dop, si300)
    for metal in (4.1, 4.6, 5.1):
        for charges in charge_sets:
            sheet = stack_charge(*charges)
            v_n = flat_band(metal, sheet, dop, si300)
            v_p = flat_band(metal, sheet, -dop, si300)
            common = metal - phi_i + sum(stack_shift(*charges))
            worst_abs = max(worst_abs, abs(v_n - common - pf),
                            abs(v_p - common + pf))
            worst_diff = max(worst_diff, abs(v_n - v_p - 2 * pf))
            cases += 1
assert worst_abs < 1e-6 and worst_diff < 1e-6

# Worked example
N = 1e23
METAL = 4.6
example = (q * 5e15, -q * 1e16, q * 1e24, 0.2)
sheet = stack_charge(*example)
pf = fermi_potential(N, si300)
v_n = flat_band(METAL, sheet, N, si300)
v_p = flat_band(METAL, sheet, -N, si300)
shifts = stack_shift(*example)
METAL2 = 5.0
example2 = (q * 2e16, q * 1e16, q * 1e24, -0.1)
sheet2 = stack_charge(*example2)
v_n2 = flat_band(METAL2, sheet2, N, si300)
v_p2 = flat_band(METAL2, sheet2, -N, si300)
assert abs((v_n2 - v_p2) - (v_n - v_p)) < 1e-6
assert abs(v_n2 - v_n) > 0.05            # each voltage alone does move

# Interface traps: charge that follows the Fermi level does not cancel.
# Tolerance: the trap band ends at the band edges, the formula has no ends.
trap_rows = []
for d_it in (1e15, 1e16):
    diff = (flat_band(METAL, sheet, N, si300, d_it)
            - flat_band(METAL, sheet, -N, si300, d_it))
    assert abs(diff - 2 * pf * (1 + q * d_it / C_OX)) < 1e-4
    trap_rows.append((d_it, diff - 2 * pf))

# Unequal fixed charge and unequal doping
extra = q * 1e15
sheet_x = stack_charge(example[0] + extra, *example[1:])
charge_error = flat_band(METAL, sheet_x, N, si300) - v_n
assert abs(charge_error + extra / C_OX) < 1e-6
doping_error = flat_band(METAL, sheet, 1.1 * N, si300) - v_n
assert abs(doping_error - vt * np.log(1.1)) < 1e-6

# Temperature of use
si400 = silicon(400)
diff400 = (flat_band(METAL, sheet, N, si400)
           - flat_band(METAL, sheet, -N, si400))
assert abs(diff400 - 2 * fermi_potential(N, si400)) < 1e-6


# Fermi-Dirac statistics and incomplete ionization in the neutral bulk
def fermi_half(eta):
    val = quad(lambda t: 2 * t * t * expit(eta - t * t), 0, 8,
               epsabs=1e-14, epsrel=1e-11)[0]
    return 2 / np.sqrt(pi) * val


def edge_distance(dop, band_density, binding=0.0, degeneracy=0):
    """Majority band edge to Fermi level, in volts."""
    def net(d):
        ionized = dop / (1 + degeneracy * np.exp((binding - d) / vt))
        return band_density * fermi_half(-d / vt) / ionized - 1
    return brentq(net, -0.2, 0.5, xtol=1e-13)


def fd_shift(dop):
    return (gap - edge_distance(dop, nc) - edge_distance(dop, nv)
            - 2 * fermi_potential(dop, si300))


fd17, fd19 = fd_shift(N), fd_shift(1e25)
assert abs(fd17 / (vt * N * (1 / nc + 1 / nv) / np.sqrt(8)) - 1) < 0.01
BIND = 0.045
d_n = edge_distance(N, nc, BIND, 2)
d_p = edge_distance(N, nv, BIND, 4)
ion_shift = gap - d_n - d_p - 2 * pf - fd17
ion_n = 1 / (1 + 2 * np.exp((BIND - d_n) / vt))
ion_p = 1 / (1 + 4 * np.exp((BIND - d_p) / vt))

# Rough carrier correlation: each majority carrier is lowered by q^2/(8 pi eps L)
debye = np.sqrt(EPS_SI * vt / (q * N))
corr_shift = -2 * q / (8 * pi * EPS_SI * debye)

# Oxide fields at flat band (the atomic-scale dipole cell is left out)
field_ox = field_hk = 0.0
for v, dop in ((v_n, N), (v_p, -N)):
    u = poisson(v, METAL, sheet, dop, si300)[0]
    field = np.abs(np.diff(u) / dx)
    field_hk = max(field_hk, field[:I_MID].max())
    field_ox = max(field_ox, field[I_MID + 1:I_SI].max())
BREAK_OX, BREAK_HK = 10.0, 4.0           # rough, MV/cm

# Direct tunnelling of electrons from n-type silicon, rectangular barriers
B_OX, M_OX, B_HK, M_HK = 3.1, 0.5, 1.5, 0.2
action = sum(2 * t * np.sqrt(2 * m * m_e * q * b) / hbar
             for t, m, b in ((T_OX, M_OX, B_OX), (T_HK, M_HK, B_HK)))
M_COND, MOBILITY, WAFER = 0.26, 0.07, 7e-4
speed = np.sqrt(8 * k * 300 / (pi * M_COND * m_e))
leak = q * N * speed / 4 * np.exp(-action)
wafer_res = WAFER / (q * N * MOBILITY)

print(f"Test: {cases} pairs, worst error of V_FB {worst_abs:.1e} V")
print(f"Test: worst error of the difference {worst_diff:.1e} V")
print(f"Input: N {N*1e-6:.1e} cm^-3, T 300 K, gate {METAL:.2f} eV")
print(f"Input: HfO2 {T_HK*1e9:.1f} nm k={K_HK}, SiO2 {T_OX*1e9:.1f} nm k={K_OX}")
print(f"Input: affinity {CHI} eV, gap {gap:.2f} eV, silicon k={K_SI}")
print(f"Input: density-of-states masses {MASS_N}, {MASS_P} m_e")
print(f"Input: charge at Si/SiO2 {example[0]/q*1e-4:.1e} q/cm2")
print(f"Input: charge at SiO2/HfO2 {example[1]/q*1e-4:.1e} q/cm2")
print(f"Input: charge in HfO2 {example[2]/q*1e-6:.1e} q/cm3")
print(f"Input: dipole step {example[3]:.2f} V")
print(f"Band densities Nc {nc*1e-6:.3e}, Nv {nv*1e-6:.3e} cm^-3")
print(f"Intrinsic density {ni*1e-6:.3e} cm^-3")
print(f"Thermal voltage {vt*1e3:.3f} mV")
print(f"phi_F {pf:.4f} V, 2 phi_F {2*pf:.4f} V")
print(f"phi_i {phi_i:.4f} V")
print(f"phi_s n-type {phi_i-pf:.4f} V, p-type {phi_i+pf:.4f} V")
print(f"C_ox {C_OX*100:.3f} uF/cm2, EOT {EPS_OX/C_OX*1e9:.3f} nm")
print(f"Shift by Si/SiO2 charge {shifts[1]*1e3:.2f} mV")
print(f"Shift by SiO2/HfO2 charge {shifts[2]*1e3:.2f} mV")
print(f"Shift by HfO2 volume charge {shifts[3]*1e3:.2f} mV")
print(f"Sum of dipole and charge shifts {sum(shifts):.4f} V")
print(f"Poisson V_FB n {v_n:.4f} V, p {v_p:.4f} V")
print(f"Difference {v_n-v_p:.4f} V, mean {(v_n+v_p)/2:.4f} V")
print(f"Apparent work function n {v_n+phi_i-pf:.4f} eV, "
      f"p {v_p+phi_i+pf:.4f} eV")
print(f"Second stack: gate {METAL2:.2f} eV, dipole {example2[3]:.2f} V")
print(f"Second stack: Si/SiO2 {example2[0]/q*1e-4:.1e}, "
      f"SiO2/HfO2 {example2[1]/q*1e-4:.1e} q/cm2")
print(f"Second stack: HfO2 volume charge {example2[2]/q*1e-6:.1e} q/cm3")
print(f"Second stack: V_FB n {v_n2:.4f} V, p {v_p2:.4f} V")
print(f"Second stack: difference {v_n2-v_p2:.4f} V")
for d_it, change in trap_rows:
    print(f"Traps {d_it*1e-4:.0e} /cm2/eV change difference "
          f"by {change*1e3:.2f} mV")
print(f"Extra {extra/q*1e-4:.0e} q/cm2 on n wafer: {charge_error*1e3:.2f} mV")
print(f"10 % more doping on n wafer: {doping_error*1e3:.2f} mV")
print(f"Fermi statistics at 1e17 cm^-3: {fd17*1e3:.3f} mV")
print(f"Fermi statistics at 1e19 cm^-3: {fd19*1e3:.2f} mV")
print(f"Input: dopant binding {BIND*1e3:.0f} meV, degeneracies 2 and 4")
print(f"Ionized fraction: donors {ion_n:.3f}, acceptors {ion_p:.3f}")
print(f"Incomplete ionization: {ion_shift*1e3:.2f} mV")
print(f"Debye length {debye*1e9:.2f} nm")
print(f"Carrier correlation (rough): {corr_shift*1e3:.1f} mV")
print(f"400 K: gap {si400[3]:.3f} eV, n_i {si400[4]*1e-6:.2e} cm^-3")
print(f"400 K: difference {diff400:.4f} V")
print(f"First stack: largest field SiO2 {field_ox*1e-8:.3f}, HfO2 {field_hk*1e-8:.3f} MV/cm")
print(f"Rough breakdown SiO2 {BREAK_OX:.0f}, HfO2 {BREAK_HK:.0f} MV/cm")
print(f"Input: barriers SiO2 {B_OX} eV, HfO2 {B_HK} eV")
print(f"Input: tunnel masses SiO2 {M_OX}, HfO2 {M_HK} m_e")
print(f"Input: conduction mass {M_COND} m_e")
print(f"Input: mobility {MOBILITY*1e4:.0f} cm2/Vs, wafer {WAFER*1e3:.1f} mm")
print(f"Tunnelling probability {np.exp(-action):.1e}")
print(f"Tunnelling current {leak*1e-4:.1e} A/cm2")
print(f"Its voltage drop in the wafer {leak*wafer_res:.1e} V")
print(f"Wafer drop per 1 A/cm2, gate much wider than wafer thickness: {wafer_res*1e4*1e3:.2f} mV")
print("all good")
```

Running it gives:

```
Test: 18 pairs, worst error of V_FB 2.0e-11 V
Test: worst error of the difference 4.3e-12 V
Input: N 1.0e+17 cm^-3, T 300 K, gate 4.60 eV
Input: HfO2 3.0 nm k=20.0, SiO2 1.0 nm k=3.9
Input: affinity 4.05 eV, gap 1.12 eV, silicon k=11.7
Input: density-of-states masses 1.08, 0.81 m_e
Input: charge at Si/SiO2 5.0e+11 q/cm2
Input: charge at SiO2/HfO2 -1.0e+12 q/cm2
Input: charge in HfO2 1.0e+18 q/cm3
Input: dipole step 0.20 V
Band densities Nc 2.816e+19, Nv 1.829e+19 cm^-3
Intrinsic density 8.880e+09 cm^-3
Thermal voltage 25.852 mV
phi_F 0.4198 V, 2 phi_F 0.8395 V
phi_i 4.6156 V
phi_s n-type 4.1958 V, p-type 5.0353 V
C_ox 2.179 uF/cm2, EOT 1.585 nm
Shift by Si/SiO2 charge -36.77 mV
Shift by SiO2/HfO2 charge 27.14 mV
Shift by HfO2 volume charge -4.07 mV
Sum of dipole and charge shifts 0.1863 V
Poisson V_FB n 0.5905 V, p -0.2490 V
Difference 0.8395 V, mean 0.1707 V
Apparent work function n 4.7863 eV, p 4.7863 eV
Second stack: gate 5.00 eV, dipole -0.10 V
Second stack: Si/SiO2 2.0e+12, SiO2/HfO2 1.0e+12 q/cm2
Second stack: HfO2 volume charge 1.0e+18 q/cm3
Second stack: V_FB n 0.5259 V, p -0.3136 V
Second stack: difference 0.8395 V
Traps 1e+11 /cm2/eV change difference by 6.17 mV
Traps 1e+12 /cm2/eV change difference by 61.72 mV
Extra 1e+11 q/cm2 on n wafer: -7.35 mV
10 % more doping on n wafer: 2.46 mV
Fermi statistics at 1e17 cm^-3: 0.082 mV
Fermi statistics at 1e19 cm^-3: 8.19 mV
Input: dopant binding 45 meV, degeneracies 2 and 4
Ionized fraction: donors 0.962, acceptors 0.899
Incomplete ionization: -3.75 mV
Debye length 12.93 nm
Carrier correlation (rough): -9.5 mV
400 K: gap 1.093 eV, n_i 4.55e+12 cm^-3
400 K: difference 0.6893 V
First stack: largest field SiO2 0.232, HfO2 0.045 MV/cm
Rough breakdown SiO2 10, HfO2 4 MV/cm
Input: barriers SiO2 3.1 eV, HfO2 1.5 eV
Input: tunnel masses SiO2 0.5, HfO2 0.2 m_e
Input: conduction mass 0.26 m_e
Input: mobility 700 cm2/Vs, wafer 0.7 mm
Tunnelling probability 1.4e-13
Tunnelling current 1.2e-08 A/cm2
Its voltage drop in the wafer 7.4e-11 V
Wafer drop per 1 A/cm2, gate much wider than wafer thickness: 6.24 mV
all good
```
